# Algebraic Potential Tail of a Cold-Ion Sheath at Bohm Speed: a numerical check

```python
"""
Result under test: cold ions entering a collisionless sheath exactly at the
Bohm speed give a normalized potential chi -> 6/s^2 far upstream.
chi = -e*phi/(k*Te); x = distance from wall in Debye lengths;
s = x - offset; delta = Debye length / ion mean free path.
Electrons are Boltzmann distributed; density is scaled to the neutral
upstream value (with friction: to the quasineutral sonic-point value).
"""
import numpy as np
import sympy as sp
import mpmath as mp
from scipy import constants as const
from scipy.integrate import solve_bvp, solve_ivp, quad

mp.mp.dps = 50

# Symbolic expansion of the net charge and of the first integral
c = sp.symbols("c")
charge = 1 / sp.sqrt(1 + 2 * c) - sp.exp(-c)
charge_series = sp.series(charge, c, 0, 4).removeO()
assert sp.expand(charge_series - (c**2 - sp.Rational(7, 3) * c**3)) == 0
energy_series = sp.series(sp.sqrt(1 + 2 * c) + sp.exp(-c) - 2, c, 0, 5).removeO()
assert sp.expand(energy_series - (c**3 / 3 - sp.Rational(7, 12) * c**4)) == 0

# Example inputs: rough typical low-pressure argon processing plasma
te_ev = 3.0
density_cm3 = 1e11
pressure_mtorr = 1.0
gas_temperature = 300.0
cross_section_cm2 = 1e-14
ti_ev = 0.05
half_gap_mm = 100.0
ion_mass_u = 39.95
ion_mass = ion_mass_u * const.atomic_mass
te_joule = te_ev * const.e
debye = np.sqrt(const.epsilon_0 * te_joule / (density_cm3 * 1e6 * const.e**2))
bohm_speed = np.sqrt(te_joule / ion_mass)
gas_density = pressure_mtorr * 1e-3 * const.torr / (const.k * gas_temperature)
mean_free_path = 1 / (gas_density * cross_section_cm2 * 1e-4)
delta = debye / mean_free_path
chi_wall = 0.5 * np.log(ion_mass / (2 * np.pi * const.m_e))

# Floating condition from the one-sided electron velocity integral
v_thermal = np.sqrt(te_joule / const.m_e)
half_flux = quad(lambda v: v * np.exp(-v * v / 2) / np.sqrt(2 * np.pi), 0, 12)[0]
assert abs(v_thermal * half_flux * np.exp(-chi_wall) / bohm_speed - 1) < 1e-7


def first_integral(chi, mach2=1):
    """Half the squared slope of chi, for squared Mach number mach2."""
    return mach2 * (mp.sqrt(1 + 2 * chi / mach2) - 1) + mp.exp(-chi) - 1


# Offset of the virtual origin, by quadrature in t = sqrt(chi)
def offset_integrand(t):
    chi = t * t
    exact = 1 / mp.sqrt(2 * first_integral(chi))
    return 2 * t * (exact - mp.sqrt(mp.mpf(3) / 2) / t**3)


t_wall = mp.sqrt(mp.mpf(float(chi_wall)))
offset = float(mp.quad(offset_integrand, [0, t_wall / 2, t_wall],
                       method="gauss-legendre") - mp.sqrt(6) / t_wall)


# Full Poisson problem: only the two end potentials are imposed
def poisson(x, y):
    ion = 1 / np.sqrt(np.maximum(1 + 2 * y[0], 1e-3))
    return np.vstack((y[1], ion - np.exp(-y[0])))


domain = 400.0
mesh = np.expm1(np.linspace(0, np.log1p(domain), 600))
mesh[-1] = domain
guess = np.vstack((chi_wall / (1 + mesh), -chi_wall / (1 + mesh)**2))
bvp = solve_bvp(poisson, lambda a, b: np.array([a[0] - chi_wall, b[0]]),
                mesh, guess, tol=1e-9, max_nodes=50000)
assert bvp.success
tail_rows = []
for s in (10.0, 20.0, 40.0):
    value, slope = bvp.sol(s + offset)
    two_terms = 6 / s**2 - 63 / s**4
    tail_rows.append((s, value, 6 / s**2, two_terms, s * slope / value))
    if s >= 20:
        # tolerances cover the first omitted terms of the expansion
        assert abs(two_terms / value - 1) < 2e-3
        assert abs((12 / s**3 - 252 / s**5) / (-slope) - 1) < 5e-3
near, far = bvp.sol(60 + offset)[0], bvp.sol(80 + offset)[0]
amplitude = (20 / (far**-0.5 - near**-0.5))**2
assert abs(amplitude / 6 - 1) < 5e-3

# Faster entry: algebraic part followed by an exponential tail
mach = 1.01
mach2 = mp.mpf(str(mach))**2
rate = mp.sqrt(1 - 1 / mach2)
quadratic = (3 / mach2**2 - 1) / 2


def csch_position(chi):
    return 2 / rate * mp.asinh(mp.sqrt(3 * rate**2 / (2 * quadratic * chi)))


low, middle, high = mp.mpf("1e-4"), mp.mpf("1e-3"), mp.mpf("1e-2")
spacing = mp.quad(lambda q: 1 / mp.sqrt(2 * first_integral(q, mach2)),
                  [low, middle, high])
assert abs((csch_position(low) - csch_position(high)) / spacing - 1) < 5e-3
tiny = mp.mpf("1e-8")
assert abs(mp.sqrt(2 * first_integral(tiny, mach2)) / tiny / rate - 1) < 1e-5
assert first_integral(mp.mpf("1e-3"), mp.mpf("0.99")**2) < 0


# Ion friction: start in the quasineutral subsonic plasma, go to the wall
def friction_profile(drag, start=-0.3):
    def rhs(x, y):
        chi, slope, speed2 = y
        return [slope, speed2**-0.5 - np.exp(-chi),
                2 * slope - 2 * drag * speed2]

    def sonic(x, y):
        return y[0]

    def wall(x, y):
        return y[0] - chi_wall

    wall.terminal = True
    speed2 = np.exp(2 * start)
    initial = [start, drag * speed2 / (1 - speed2), speed2]
    run = solve_ivp(rhs, (0, 1 / drag + 100), initial, method="DOP853",
                    rtol=1e-9, atol=1e-12, events=(sonic, wall),
                    dense_output=True)
    assert run.success and len(run.t_events[0]) and len(run.t_events[1])
    return run


# Scaled local equation y'' = y^2 + z, followed from its smooth branch
def zero_crossing(z, y):
    return y[0]


zero_crossing.terminal = True
z_start = 60.0
local = solve_ivp(lambda z, y: [y[1], y[0]**2 + z], (-z_start, 20),
                  [-np.sqrt(z_start), 0.5 / np.sqrt(z_start)],
                  method="DOP853", rtol=1e-10, atol=1e-12,
                  events=zero_crossing)
assert len(local.t_events[0])
local_slope = local.y_events[0][0][1]
scaling_errors = []
for drag in (1e-3, 1e-5):
    weak = friction_profile(drag)
    scaled_slope = weak.y_events[0][0][1] / drag**0.6
    scaling_errors.append(abs(scaled_slope / local_slope - 1))
assert scaling_errors[1] < 0.05 and scaling_errors[1] < scaling_errors[0]
real = friction_profile(delta)
wall_real, wall_weak = real.t_events[1][0], weak.t_events[1][0]
ideal_10 = bvp.sol(10.0)[0]
weak_error = abs(weak.sol(wall_weak - 10)[0] - ideal_10)
real_error = abs(real.sol(wall_real - 10)[0] - ideal_10)
assert weak_error < 0.02 and weak_error < real_error
zero_distance = wall_real - real.t_events[0][0]
window_end = (36 / delta)**0.2

# Warm adiabatic ions: marginal speed and coefficient of chi squared
tau = ti_ev / te_ev
warm_speed2 = 1 + 3 * tau


def warm_charge(chi):
    total = warm_speed2 + 3 * tau + 2 * chi
    root = np.sqrt(total**2 - 12 * tau * warm_speed2)
    return np.sqrt(2 * warm_speed2 / (total + root)) - np.exp(-chi)


h = 1e-3
warm_linear = (warm_charge(h) - warm_charge(-h)) / (2 * h)
warm_quadratic = (warm_charge(h) + warm_charge(-h) - 2 * warm_charge(0)) / (2 * h**2)
assert abs(warm_linear) < 2e-5
assert abs(warm_quadratic / (1 + 6 * tau) - 1) < 1e-3


# Electrons absorbed by the wall are missing from the returning stream
def cut_density(chi):
    return quad(lambda v: np.exp(-v * v - chi), -np.sqrt(chi_wall - chi), 10,
                epsabs=1e-13, epsrel=1e-12)[0]


excess = -(cut_density(h) - cut_density(-h)) / (2 * h * cut_density(0)) - 1
root_wall = float(mp.sqrt(chi_wall))
excess_formula = np.exp(-chi_wall) / (np.sqrt(np.pi) * root_wall
                                      * (1 + float(mp.erf(root_wall))))
# finite-difference error is about h^2/6, far below the excess itself
assert abs(excess / excess_formula - 1) < 5e-3

print(f"Electron temperature: {te_ev:.1f} eV")
print(f"Upstream (sonic-point) density: {density_cm3:.1e} cm^-3")
print(f"Argon ion mass: {ion_mass_u:.2f} u")
print(f"Gas pressure: {pressure_mtorr:.1f} mTorr")
print(f"Gas temperature: {gas_temperature:.0f} K")
print(f"Ion-neutral cross section: {cross_section_cm2:.1e} cm^2")
print(f"Debye length: {debye * 1e6:.2f} um")
print(f"Bohm speed: {bohm_speed / 1000:.3f} km/s")
print(f"Floating wall chi: {chi_wall:.3f} (dimensionless)")
print(f"Floating wall potential: {-chi_wall * te_ev:.2f} V")
print(f"Offset C of virtual origin from wall: {offset:.3f} Debye lengths")
print(f"Tail amplitude from full Poisson solution: {amplitude:.4f} (dimensionless)")
print("Tail: s [Debye lengths], full chi, 6/s^2, two terms, log-log slope")
for s, value, leading, two_terms, exponent in tail_rows:
    print(f"  {s:.0f}  {value:.6f}  {leading:.6f}  {two_terms:.6f}  {exponent:.4f}")
print(f"Full potential at s=20: {-tail_rows[1][1] * te_ev * 1000:.2f} mV")
field_20 = -bvp.sol(20 + offset)[1] * te_ev / (debye * 100)
print(f"Full field magnitude at s=20: {field_20:.3f} V/cm")
print(f"Comparison Mach number: {mach:.2f} (dimensionless)")
print(f"Its exponential decay length: {float(1 / rate):.3f} Debye lengths")
print(f"Ion mean free path: {mean_free_path * 1000:.2f} mm")
print(f"Friction parameter delta: {delta:.3e} (dimensionless)")
print(f"Order-of-magnitude limit on s for the tail with friction: {window_end:.2f} Debye lengths")
print(f"Relative second term there, 10.5/s^2: {10.5 / window_end**2:.3f} (dimensionless)")
print(f"Chi=0 with friction, distance from wall: {zero_distance:.2f} Debye lengths")
print("Distance from wall [Debye lengths], ideal chi, chi with friction")
for distance in (2.0, 5.0, 10.0, 15.0, 20.0):
    print(f"  {distance:.0f}  {bvp.sol(distance)[0]:.4f}  "
          f"{real.sol(wall_real - distance)[0]:.4f}")
print(f"Scaled slope at chi=0, local equation: {local_slope:.4f} (dimensionless)")
print(f"Friction model deviation at delta=1e-3: {100 * scaling_errors[0]:.2f} percent")
print(f"Friction model deviation at delta=1e-5: {100 * scaling_errors[1]:.2f} percent")
print(f"Ion temperature: {ti_ev:.3f} eV")
print(f"Warm-ion marginal tail amplitude: {6 / warm_quadratic:.3f} (dimensionless)")
print(f"Linear term from lost electrons: {excess:.3e} (dimensionless)")
print(f"Resulting decay length at u_B: {1 / np.sqrt(excess):.2f} Debye lengths")
print(f"Half-gap for ionization estimate: {half_gap_mm:.0f} mm")
print(f"Mean free path / half-gap: {mean_free_path * 1000 / half_gap_mm:.3f} (dimensionless)")
print("OK")
```

Printed output:

```
Electron temperature: 3.0 eV
Upstream (sonic-point) density: 1.0e+11 cm^-3
Argon ion mass: 39.95 u
Gas pressure: 1.0 mTorr
Gas temperature: 300 K
Ion-neutral cross section: 1.0e-14 cm^2
Debye length: 40.72 um
Bohm speed: 2.692 km/s
Floating wall chi: 4.679 (dimensionless)
Floating wall potential: -14.04 V
Offset C of virtual origin from wall: 3.393 Debye lengths
Tail amplitude from full Poisson solution: 6.0116 (dimensionless)
Tail: s [Debye lengths], full chi, 6/s^2, two terms, log-log slope
  10  0.054437  0.060000  0.053700  -1.8191
  20  0.014619  0.015000  0.014606  -1.9496
  40  0.003726  0.003750  0.003725  -1.9870
Full potential at s=20: -43.86 mV
Full field magnitude at s=20: 1.050 V/cm
Comparison Mach number: 1.01 (dimensionless)
Its exponential decay length: 7.124 Debye lengths
Ion mean free path: 31.07 mm
Friction parameter delta: 1.311e-03 (dimensionless)
Order-of-magnitude limit on s for the tail with friction: 7.72 Debye lengths
Relative second term there, 10.5/s^2: 0.176 (dimensionless)
Chi=0 with friction, distance from wall: 12.74 Debye lengths
Distance from wall [Debye lengths], ideal chi, chi with friction
  2  2.1798  2.1657
  5  0.5830  0.5588
  10  0.1120  0.0656
  15  0.0414  -0.0325
  20  0.0210  -0.0781
Scaled slope at chi=0, local equation: 0.9600 (dimensionless)
Friction model deviation at delta=1e-3: 2.68 percent
Friction model deviation at delta=1e-5: 0.43 percent
Ion temperature: 0.050 eV
Warm-ion marginal tail amplitude: 5.455 (dimensionless)
Linear term from lost electrons: 1.213e-03 (dimensionless)
Resulting decay length at u_B: 28.71 Debye lengths
Half-gap for ionization estimate: 100 mm
Mean free path / half-gap: 0.311 (dimensionless)
OK
```
